# Depolarizing Fields of Normal Dipoles on Square and Triangular Lattices: test program

```python
"""Normal point dipoles on flat lattices: local depolarizing field.

Result under test: the field at a site from all other dipoles is
    E_z = - S n^(3/2) p        (atomic units)
n = sites per area, p = normal moment, S = sum of 1/s^3 over non-zero vectors
s of the lattice scaled to unit cell area. The rapidly convergent form is
    S = 2 pi [4/3 + sum g(pi s^2)],
    g(x) = integral from 1 to infinity of (t^(1/2) + t^(-3/2)) exp(-x t) dt.
At equal n and p the triangular field is about 1.6 percent below the square one.
"""
import numpy as np
import mpmath as mp
from scipy import constants, integrate, special

rng = np.random.default_rng(12345)
PI = np.pi
a_tri = np.sqrt(2 / np.sqrt(3))
BASES = {
    "square": np.array([[1.0, 0.0], [0.0, 1.0]]),
    "triangular": a_tri * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]]),
    "oblique": np.array([[1.3, 0.0], [0.4, 1 / 1.3]]),
}


def lattice(basis, cutoff):
    """Indices, positions and radii of non-zero lattice vectors in a disc."""
    m = int(np.ceil(cutoff * np.linalg.norm(basis, axis=1).max())) + 1
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1), indexing="ij")
    i, j = i.ravel(), j.ravel()
    xy = i[:, None] * basis[0] + j[:, None] * basis[1]
    r = np.hypot(xy[:, 0], xy[:, 1])
    keep = (r > 1e-9) & (r <= cutoff)
    return i[keep], j[keep], xy[keep], r[keep]


def g(x):
    root = np.sqrt(x)
    return (np.exp(-x) * (2 + 1 / x)
            + np.sqrt(PI) * special.erfc(root) * (0.5 / root**3 - 2 * root))


def theta(basis, t):
    return 1 + np.exp(-PI * t * lattice(basis, 9.0)[3] ** 2).sum()


# Dipole field from Coulomb's law: two close charges, numerical gradient
def coulomb_field_z(r, tilt, length):
    half = 0.5 * length * np.array([np.sin(tilt), 0.0, np.cos(tilt)])

    def potential(z):
        x = np.array([r, 0.0, z])
        return (1 / np.linalg.norm(x - half) - 1 / np.linalg.norm(x + half)) / length
    h = 1e-3
    return -(potential(h) - potential(-h)) / (2 * h)


for tilt in (0.0, 0.5, 1.2):
    assert abs(coulomb_field_z(1.3, tilt, 0.01) + np.cos(tilt) / 1.3**3) < 1e-3
assert abs(coulomb_field_z(1.0, 0.0, 0.4) + (1 + 0.04) ** -1.5) < 1e-4

# The function g against quadrature
for x in (PI, 2 * PI / np.sqrt(3), 2 * PI):
    value = integrate.quad(lambda t: (t**0.5 + t**-1.5) * np.exp(-x * t),
                           1, np.inf, epsabs=1e-13)[0]
    assert abs(value - g(x)) < 1e-10

# Lattice sums: shell formula against direct summation with continuum tail
CUT = 600.3
S, direct, points = {}, {}, {}
for name, basis in BASES.items():
    assert abs(abs(np.linalg.det(basis)) - 1) < 1e-12
    for t in (0.3, 0.6):
        assert abs(theta(basis, 1 / t) - t * theta(basis, t)) < 1e-10
    S[name] = 2 * PI * (4 / 3 + g(PI * lattice(basis, 5.0)[3] ** 2).sum())
    points[name] = lattice(basis, CUT)
    direct[name] = (points[name][3] ** -3.0).sum() + 2 * PI / CUT
    # tolerance: irregular number of sites at the rim of the disc
    assert abs(S[name] - direct[name]) < 3e-6

# Second independent road: products of zeta functions
s = mp.mpf(3) / 2
zeta_sq = 4 * mp.zeta(s) * (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4)) / 4**s
zeta_tri_a = 6 * mp.zeta(s) * (mp.zeta(s, mp.mpf(1) / 3) - mp.zeta(s, mp.mpf(2) / 3)) / 3**s
assert abs(S["square"] - float(zeta_sq)) < 1e-10
assert abs(S["triangular"] - float(zeta_tri_a) / a_tri**3) < 1e-10

S_sq, S_tri = S["square"], S["triangular"]
gap = 1 - S_tri / S_sq
assert round(100 * gap, 1) == 1.6

print("LATTICE SUMS (unit cell area, dimensionless)")
print(f"common part 8 pi/3 = {8 * PI / 3:.6f}")
for name in ("square", "triangular"):
    r = lattice(BASES[name], 5.0)[3]
    r2, count = np.unique(np.round(r**2, 9), return_counts=True)
    for k in range(3):
        print(f"{name} shell {k + 1}: s^2 = {r2[k]:.4f}, sites {count[k]}, "
              f"g = {g(PI * r2[k]):.3e}, sum = {count[k] * g(PI * r2[k]):.6f}")
    rest = (count[3:] * g(PI * r2[3:])).sum()
    x = PI * r2[3]
    bound = (2 / x + 1 / x**2) * np.exp(-0.75 * x) * (4 * theta(BASES[name], 4) - 1)
    assert 0 < rest < bound
    print(f"{name} all further shells: sum = {rest:.1e}, upper bound = {bound:.1e}")
    print(f"{name} S = {S[name]:.6f}; direct sum minus S = {direct[name] - S[name]:.1e}")
print(f"ratio S_tri/S_sq = {S_tri / S_sq:.6f}")
print(f"triangular field weaker by {100 * gap:.3f} percent")
mismatch = (S_sq / S_tri) ** (2 / 3) - 1
print(f"density excess that cancels the gap = {100 * mismatch:.2f} percent")
equal_spacing = S_tri * a_tri**3 / S_sq
print(f"field ratio tri/square at equal spacing = {equal_spacing:.4f}")

# Worked example: round parameters of a polar monolayer
density = 0.04          # 1/angstrom^2
moment = 0.2            # e angstrom
alpha = 3.0             # angstrom^3, polarizability volume along the normal
length = 1.0            # angstrom, charge separation in a finite dipole
height = 2.5            # angstrom, dipole centre above substrate
k_sub = 3.0             # substrate dielectric constant
tilt_deg = 20.0         # common tilt from the normal
domain = 100.0          # angstrom, radius of an isolated island with no dipoles outside it
sigma = 0.3             # angstrom, rms in-plane displacement per component
vacant = 0.05           # fraction of missing dipoles
applied = 1.0           # MV/cm
temperature = 300.0     # K
coulomb = constants.e / (4 * PI * constants.epsilon_0) * 1e10   # V angstrom
root_n = np.sqrt(density)
field = {q: coulomb * moment * S[q] * density**1.5 for q in ("square", "triangular")}
kT = constants.k * temperature / constants.e
print("EXAMPLE")
print(f"density = {density} 1/angstrom^2, moment = {moment} e angstrom")
print(f"spacing: square {1 / root_n:.3f}, triangular {a_tri / root_n:.3f} angstrom")
for q in field:
    print(f"{q} depolarizing field = {100 * field[q]:.3f} MV/cm = {field[q]:.5f} V/angstrom")
print(f"field difference = {100 * (field['square'] - field['triangular']):.3f} MV/cm")
print(f"dipole energy per site, square = {0.5 * moment * field['square']:.5f} eV")
print(f"energy difference per site = {0.5 * moment * (field['square'] - field['triangular']):.2e} eV")
print(f"kT at {temperature:.0f} K = {kT:.5f} eV")

# Polarizable dipoles: nine coupled unknowns in a 3 x 3 supercell
alpha_u = alpha * density**1.5
for q in ("square", "triangular"):
    i, j, _, r = points[q]
    coupling = np.bincount((i % 3) * 3 + j % 3, weights=r**-3.0, minlength=9)
    coupling = coupling + 2 * PI / CUT / 9
    T = np.array([[coupling[((b // 3 - a // 3) % 3) * 3 + (b % 3 - a % 3) % 3]
                   for b in range(9)] for a in range(9)])
    solved = np.linalg.solve(np.eye(9) + alpha_u * T, np.ones(9))
    assert np.allclose(solved, 1 / (1 + alpha_u * S[q]), atol=1e-6)

# Effective sums when one neglected effect at a time is restored
beta = (k_sub - 1) / (k_sub + 1)
D = 2 * height * root_n
ell = length * root_n
R_u = domain * root_n
sig_u = sigma * root_n
effects = {"polarizability": {}, "finite dipole length": {}, "substrate images": {},
           "tilt": {}, "isolated island": {}, "positional disorder": {}}
for q in ("square", "triangular"):
    r = points[q][3]
    effects["polarizability"][q] = S[q] / (1 + alpha_u * S[q])
    effects["finite dipole length"][q] = S[q] - (r**-3.0 - (r**2 + ell**2 / 4) ** -1.5).sum()
    near = lattice(BASES[q], 9.0)[3]
    image = 4 * PI**2 * (near * np.exp(-2 * PI * near * D)).sum()
    image_direct = (2 / D**3 + ((2 * D**2 - r**2) / (r**2 + D**2) ** 2.5).sum()
                    - 2 * PI * CUT**2 / (CUT**2 + D**2) ** 1.5)
    assert abs(image - image_direct) < 1e-5
    effects["substrate images"][q] = S[q] - beta * image
    effects["tilt"][q] = S[q] * np.cos(np.radians(tilt_deg))
    effects["isolated island"][q] = S[q] - 2 * PI / R_u
    assert abs((r[r <= R_u] ** -3.0).sum() - effects["isolated island"][q]) < 5e-3
    effects["positional disorder"][q] = S[q] + 9 * sig_u**2 * (r**-5.0).sum()

gap_pol = 1 - effects["polarizability"]["triangular"] / effects["polarizability"]["square"]
assert abs(gap_pol - gap / (1 + alpha_u * S_tri)) < 1e-12


def sample_disorder(basis, width, samples=20000):
    """Mean shift and spread of the site sum for random in-plane displacements."""
    _, _, xy, r = lattice(basis, 5.0)
    u = rng.normal(0, width, (samples, len(r), 2)) - rng.normal(0, width, (samples, 1, 2))
    plus = (((xy + u) ** 2).sum(axis=2) ** -1.5).sum(axis=1)
    minus = (((xy - u) ** 2).sum(axis=2) ** -1.5).sum(axis=1)
    return 0.5 * (plus + minus).mean() - (r**-3.0).sum(), plus.std(), r


for q in ("square", "triangular"):
    shift, spread, r = sample_disorder(BASES[q], 0.02)
    # tolerance: sampling noise and higher orders in the displacement
    assert abs(shift / (9 * 0.02**2 * (r**-5.0).sum()) - 1) < 0.05
    assert abs(spread / (3 * 0.02 * np.sqrt((r**-8.0).sum())) - 1) < 0.05
_, spread_pos, r = sample_disorder(BASES["square"], sig_u)
spread_vac = np.sqrt(vacant * (1 - vacant) * (r**-6.0).sum())
filled = rng.random((20000, len(r))) > vacant
assert abs((filled @ r**-3.0).std() / spread_vac - 1) < 0.05

print("NEGLECTED EFFECTS, one at a time")
print(f"polarizability volume {alpha} angstrom^3, dipole length {length} angstrom")
print(f"height {height} angstrom, substrate k = {k_sub}, tilt {tilt_deg} degrees")
print(f"island radius {domain} angstrom, rms displacement {sigma} angstrom per component")
for label, value in effects.items():
    change = 100 * (value["square"] / S_sq - 1)
    left = 100 * (1 - value["triangular"] / value["square"])
    print(f"{label}: square field changes {change:+.2f} percent, gap {left:.2f} percent")
print(f"site-to-site spread from displacements (square) = {100 * spread_pos / S_sq:.1f} percent")
print(f"vacancies {100 * vacant:.0f} percent: mean field {-100 * vacant:+.1f} percent, "
      f"spread {100 * spread_vac / S_sq:.1f} percent")
induced = alpha * applied * 0.01 / coulomb
print(f"applied field {applied} MV/cm: bare induced moment = {induced:.5f} e angstrom, "
      f"{100 * induced / moment:.2f} percent of p")
print("all assertions hold")
```

Running it gives:

```
LATTICE SUMS (unit cell area, dimensionless)
common part 8 pi/3 = 8.377580
square shell 1: s^2 = 1.0000, sites 4, g = 2.554e-02, sum = 0.102153
square shell 2: s^2 = 2.0000, sites 4, g = 5.643e-04, sum = 0.002257
square shell 3: s^2 = 4.0000, sites 4, g = 5.378e-07, sum = 0.000002
square all further shells: sum = 1.5e-07, upper bound = 3.0e-06
square S = 9.033622; direct sum minus S = 3.9e-08
triangular shell 1: s^2 = 1.1547, sites 6, g = 1.366e-02, sum = 0.081971
triangular shell 2: s^2 = 3.4641, sites 6, g = 3.331e-06, sum = 0.000020
triangular shell 3: s^2 = 4.6188, sites 6, g = 6.689e-08, sum = 0.000000
triangular all further shells: sum = 8.7e-12, upper bound = 1.3e-09
triangular S = 8.892745; direct sum minus S = 1.1e-07
ratio S_tri/S_sq = 0.984405
triangular field weaker by 1.559 percent
density excess that cancels the gap = 1.05 percent
field ratio tri/square at equal spacing = 1.2215
EXAMPLE
density = 0.04 1/angstrom^2, moment = 0.2 e angstrom
spacing: square 5.000, triangular 5.373 angstrom
square depolarizing field = 20.813 MV/cm = 0.20813 V/angstrom
triangular depolarizing field = 20.488 MV/cm = 0.20488 V/angstrom
field difference = 0.325 MV/cm
dipole energy per site, square = 0.02081 eV
energy difference per site = 3.25e-04 eV
kT at 300 K = 0.02585 eV
NEGLECTED EFFECTS, one at a time
polarizability volume 3.0 angstrom^3, dipole length 1.0 angstrom
height 2.5 angstrom, substrate k = 3.0, tilt 20.0 degrees
island radius 100.0 angstrom, rms displacement 0.3 angstrom per component
polarizability: square field changes -17.82 percent, gap 1.29 percent
finite dipole length: square field changes -0.84 percent, gap 1.51 percent
substrate images: square field changes -1.81 percent, gap 1.44 percent
tilt: square field changes -6.03 percent, gap 1.56 percent
isolated island: square field changes -3.48 percent, gap 1.62 percent
positional disorder: square field changes +1.83 percent, gap 1.66 percent
site-to-site spread from displacements (square) = 4.6 percent
vacancies 5 percent: mean field -5.0 percent, spread 5.2 percent
applied field 1.0 MV/cm: bare induced moment = 0.00208 e angstrom, 1.04 percent of p
all assertions hold
```
